# Soft-mode densities of random quartic potentials: all minima versus global minima: a numerical check

```python
"""Soft vibrations in random one-dimensional quartic potentials.

Result under test, for V(x) = c1 x + c2 x^2/2 + c3 x^3/6 + c4 x^4/24 with a
smooth joint density of c1, c2, c3 and with c4 > 0:
  all local minima     N(kappa) -> A kappa        i.e. g(omega) ~ omega^3
  global minima only   N(kappa) -> B kappa^(3/2)  i.e. g(omega) ~ omega^4
  thermal start at T, then steepest descent: N(kappa) -> C(T) kappa
kappa, beta, gamma: second, third, fourth derivative of V at a minimum.
N: number of minima per potential and per unit kappa.
Reduced units: length a, energy E; mass M; omega = sqrt(kappa E/(M a^2)).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

S1, S2, S3 = 0.5, 2.0, 8.0            # Gaussian widths of c1, c2, c3
GAMMA_LOW, GAMMA_SPAN = 12.0, 24.0    # c4 = low + span*t, density 6t(1-t)
GAMMA_MEAN = GAMMA_LOW + GAMMA_SPAN / 2


def gauss(low, high, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (t + 1) / 2, w * (high - low) / 2


t_nodes, t_weights = gauss(0.0, 1.0, 10)
GAMMAS = GAMMA_LOW + GAMMA_SPAN * t_nodes
GWEIGHTS = t_weights * 6 * t_nodes * (1 - t_nodes)
X = np.linspace(-3, 3, 301)
BETAS = np.linspace(-60, 60, 241)


# ---------- derived formulas: integrals in shifted coordinates ----------
def position_integral(kappa, beta, gamma):
    """Integral over the position of the minimum of the density of c1,c2,c3."""
    b = np.asarray(beta, float)[:, None]
    c3 = b - gamma * X
    c2 = kappa - b * X + gamma * X**2 / 2
    c1 = -kappa * X + b * X**2 / 2 - gamma * X**3 / 6
    e = (c1 / S1)**2 + (c2 / S2)**2 + (c3 / S3)**2
    norm = (2 * np.pi)**1.5 * S1 * S2 * S3
    return np.exp(-e / 2).sum(axis=1) * (X[1] - X[0]) / norm


def amp_all(kappa):
    """N/kappa for all local minima."""
    step = BETAS[1] - BETAS[0]
    return sum(w * position_integral(kappa, BETAS, g).sum() * step
               for g, w in zip(GAMMAS, GWEIGHTS))


def amp_global(kappa):
    """N/kappa for global minima."""
    total = 0.0
    for g, w in zip(GAMMAS, GWEIGHTS):
        edge = np.sqrt(3 * kappa * g)
        b, wb = gauss(-edge, edge, 40)
        total += w * (wb @ position_integral(kappa, b, g))
    return total


def basin_weight(k, b):
    """Boltzmann share of the basin at u=0 of k u^2/2 + b u^3/6 + u^4/24.
    Valid for b > 0 when a second minimum exists at negative u."""
    top = 3 * (-b / 2 + np.sqrt(np.maximum(b * b / 4 - 2 * k / 3, 0)))
    d, wd = gauss(0.0, 18.0, 240)

    def energy(u):
        return k * u**2 / 2 + b[:, None] * u**3 / 6 + u**4 / 24
    right = energy(top[:, None] + d)
    left = energy(top[:, None] - d)
    ref = np.minimum(left.min(axis=1), right.min(axis=1))[:, None]
    own = np.exp(-(right - ref)) @ wd
    other = np.exp(-(left - ref)) @ wd
    return own / (own + other)


def amp_quench(kappa, temp):
    """N/kappa after a thermal start at temp and steepest descent."""
    total = 0.0
    for g, w in zip(GAMMAS, GWEIGHTS):
        scale = temp**0.25 * g**0.75
        k = kappa / np.sqrt(temp * g)
        split = np.sqrt(8 * k / 3)
        b, wb = gauss(split, 4.5, 40)
        part = (wb * basin_weight(k, b)) @ position_integral(
            kappa, b * scale, g)
        if split > 0:
            b, wb = gauss(0.0, split, 20)
            part += wb @ position_integral(kappa, b * scale, g)
        total += 2 * w * scale * part
    return total


# ---------- direct road: sample coefficients, solve V' = 0 ----------
def potential(x, c1, c2, c3, c4):
    return x * (c1 + x * (c2 / 2 + x * (c3 / 6 + x * c4 / 24)))


def soft_minima(c1, c2, c3, c4, kmax):
    """Rows: kappa, is_global, x_min, x_barrier (nan if none), c1..c4."""
    u = c3 / c4
    p = 6 * c2 / c4 - 3 * u * u
    q = 2 * u**3 - 6 * c2 * u / c4 + 6 * c1 / c4
    disc = q * q / 4 + p**3 / 27
    rows = []

    def keep(z, sel, is_global, barrier):
        kap = c4[sel] / 6 * (3 * z * z + p[sel])
        ok = kap < kmax
        i = sel[ok]
        rows.append(np.array([kap[ok], is_global[ok], z[ok] - u[i],
                              barrier[ok], c1[i], c2[i], c3[i], c4[i]]))

    one = np.flatnonzero(disc >= 0)
    t = np.cbrt(-q[one] / 2 - np.copysign(np.sqrt(disc[one]), q[one]))
    keep(t - p[one] / (3 * t), one, np.ones(len(one)),
         np.full(len(one), np.nan))
    two = np.flatnonzero(disc < 0)
    r = np.sqrt(-p[two] / 3)
    th = np.arccos(np.clip(-q[two] / (2 * r**3), -1, 1)) / 3
    high = 2 * r * np.cos(th)
    mid = 2 * r * np.cos(th - 2 * np.pi / 3) - u[two]
    low = 2 * r * np.cos(th + 2 * np.pi / 3)
    cs = (c1[two], c2[two], c3[two], c4[two])
    e_high = potential(high - u[two], *cs)
    e_low = potential(low - u[two], *cs)
    keep(high, two, (e_high <= e_low).astype(float), mid)
    keep(low, two, (e_low < e_high).astype(float), mid)
    return np.concatenate(rows, axis=1)


def omega_exponent(kap, kmax):
    """Maximum-likelihood exponent of g(omega), and its standard error."""
    k = kap[(kap < kmax) & (kap > 0)]
    s = len(k) / np.log(kmax / k).sum()
    return 2 * s - 1, 2 * s / np.sqrt(len(k))


# Jacobian of the change of variables, symbolically
x0, ks, bs, gs = sp.symbols("x0 kappa beta gamma", positive=True)
xs = sp.symbols("x")
Vs = (ks * (xs - x0)**2 / 2 + bs * (xs - x0)**3 / 6
      + gs * (xs - x0)**4 / 24)
coef = sp.Matrix([sp.diff(Vs, xs, n).subs(xs, 0) for n in (1, 2, 3)])
det = sp.expand(coef.jacobian([x0, ks, bs]).det())
assert sp.expand(det**2 - ks**2) == 0

# Conditions for a second minimum, for a lower one, and the barrier bound
rng = np.random.default_rng(12345)
for _ in range(600):
    kap, gam = rng.uniform(0.05, 2), rng.uniform(5, 40)
    bet = rng.uniform(-3, 3) * np.sqrt(kap * gam)
    poly = np.array([gam / 24, bet / 6, kap / 2, 0, 0])
    roots = np.roots(np.polyder(poly)[:-1])
    real = np.all(np.abs(roots.imag) < 1e-10)
    assert real == (bet**2 > 8 * kap * gam / 3)
    if real:
        near, far = sorted(roots.real, key=abs)
        lower = np.polyval(poly, far) < 0
        assert lower == (bet**2 > 3 * kap * gam)
        if lower:
            assert (np.polyval(poly, near)
                    <= 3 * kap**2 / (8 * gam) * (1 + 1e-9))

# Sampling
CHUNK, NCHUNK, KTOP = 250_000, 64, 0.8
found = []
for _ in range(NCHUNK):
    c1, c2, c3 = (s * rng.standard_normal(CHUNK) for s in (S1, S2, S3))
    c4 = GAMMA_LOW + GAMMA_SPAN * rng.beta(2, 2, CHUNK)
    found.append(soft_minima(c1, c2, c3, c4, KTOP))
found = np.concatenate(found, axis=1)
n_pot = CHUNK * NCHUNK
kap_all = found[0]
kap_glob = found[0][found[1] > 0.5]

edges = [0.0, 0.05, 0.1, 0.2, 0.4, 0.8]
print(f"sampled potentials: {n_pot}")
print("kappa bin | all: counted, formula | global: counted, formula")
for lo, hi in zip(edges[:-1], edges[1:]):
    kn, kw = gauss(lo, hi, 4)
    want_all = n_pot * sum(w * k * amp_all(k) for k, w in zip(kn, kw))
    want_gl = n_pot * sum(w * k * amp_global(k) for k, w in zip(kn, kw))
    got_all = np.sum((kap_all >= lo) & (kap_all < hi))
    got_gl = np.sum((kap_glob >= lo) & (kap_glob < hi))
    print(f"{lo:.2f}-{hi:.2f} | {got_all}, {want_all:.0f}"
          f" | {got_gl}, {want_gl:.0f}")
    # 4.5 standard deviations of counting noise
    assert abs(got_all - want_all) < 4.5 * np.sqrt(want_all)
    assert abs(got_gl - want_gl) < 4.5 * np.sqrt(want_gl)

KSOFT = 0.1
exp_all, err_all = omega_exponent(kap_all, KSOFT)
exp_gl, err_gl = omega_exponent(kap_glob, KSOFT)
print(f"sampled exponent of omega, all minima, kappa<{KSOFT}: "
      f"{exp_all:.2f} +- {err_all:.2f}")
print(f"sampled exponent of omega, global minima, kappa<{KSOFT}: "
      f"{exp_gl:.2f} +- {err_gl:.2f}")
# tolerance: counting noise plus the curvature of N at finite kappa
assert abs(exp_all - 3) < 0.45 and abs(exp_gl - 4) < 0.45

# Symmetric potentials violate the smoothness condition: different law
zero = np.zeros(CHUNK)
sym = soft_minima(zero, S2 * rng.standard_normal(CHUNK), zero,
                  GAMMA_LOW + GAMMA_SPAN * rng.beta(2, 2, CHUNK), KSOFT)
exp_sym, err_sym = omega_exponent(sym[0], KSOFT)
print(f"sampled exponent, symmetric potentials: "
      f"{exp_sym:.2f} +- {err_sym:.2f}")
assert abs(exp_sym - 1) < 0.15

# ---------- worked example: rough values in the regime of silica ----------
MASS_U, LENGTH_A, ENERGY_EV = 60.0, 3.0, 10.0
T_START, SOUND, RHO = 1500.0, 4100.0, 2200.0
mass = MASS_U * const.atomic_mass
length = LENGTH_A * const.angstrom
energy = ENERGY_EV * const.e
omega0 = np.sqrt(energy / (mass * length**2))
nu0 = omega0 / (2 * np.pi) / 1e12
temp = const.k * T_START / energy


def nu_of(kappa):
    return nu0 * np.sqrt(kappa)


# Quench weights recomputed in the original coordinate for sampled minima
soft = found[:, found[0] < KSOFT]
weights = np.ones(soft.shape[1])
grid = np.linspace(-10, 10, 2501)
double = np.flatnonzero(~np.isnan(soft[3]))
for start in range(0, len(double), 400):
    i = double[start:start + 400]
    e = potential(grid[None, :], *(soft[n][i][:, None] for n in range(4, 8)))
    f = np.exp(-(e - e.min(axis=1)[:, None]) / temp)
    side = ((grid[None, :] > soft[3][i][:, None])
            == (soft[2][i] > soft[3][i])[:, None])
    weights[i] = (f * side).sum(axis=1) / f.sum(axis=1)
kn, kw = gauss(0, KSOFT, 6)
want_q = n_pot * sum(w * k * amp_quench(k, temp) for k, w in zip(kn, kw))
print(f"quenched minima, kappa<{KSOFT}: sampled {weights.sum():.0f}, "
      f"formula {want_q:.0f}")
# counting noise plus 1 percent for the grid at the basin edge
assert (abs(weights.sum() - want_q)
        < 4.5 * np.sqrt((weights**2).sum()) + 0.01 * want_q)

A = amp_all(0.0)
at_zero = np.array([position_integral(0.0, [0.0], g)[0] for g in GAMMAS])
B = 2 * np.sqrt(3) * np.sum(GWEIGHTS * np.sqrt(GAMMAS) * at_zero)
C = amp_quench(0.0, temp)
bn, bw = gauss(0.0, 4.5, 80)
J = 2 * bw @ basin_weight(0.0, bn)
cold = 1e-6
cold_law = J * cold**0.25 * np.sum(GWEIGHTS * GAMMAS**0.75 * at_zero)
cold_ratio = amp_quench(0.0, cold) / cold_law
assert abs(cold_ratio - 1) < 0.03     # finite width of the beta density

print(f"mass {MASS_U:.0f} u, length {LENGTH_A:.0f} angstrom, "
      f"energy scale {ENERGY_EV:.0f} eV")
print(f"widths of c1, c2, c3: {S1}, {S2}, {S3}; mean c4: {GAMMA_MEAN:.0f}")
print(f"frequency at kappa=1: {nu0:.3f} THz")
print(f"A = {A:.5f}, B = {B:.5f} (reduced units)")
print(f"start temperature {T_START:.0f} K = {temp:.5f} energy units")
print(f"C at this temperature = {C:.5f}; integral J = {J:.4f}")
print(f"C / low-temperature law at T={cold:.0e}: {cold_ratio:.4f}")
k_ab, k_c = (A / B)**2, (C / B)**2
print(f"all/global leading laws meet: kappa {k_ab:.3f}, "
      f"{nu_of(k_ab):.2f} THz")
print(f"quench/global leading laws meet: kappa {k_c:.3f}, "
      f"{nu_of(k_c):.2f} THz")

print("nu (THz) | g per potential (1/THz): all, global, quenched"
      " | exponents")
models = (amp_all, amp_global, lambda k: amp_quench(k, temp))
for nu in (0.03, 0.1, 0.3, 0.6, 1.0):
    k = (nu / nu0)**2
    g = [2 * k * k * f(k) / nu for f in models]
    slope = [3 + 2 * np.log(f(k * 1.05) / f(k / 1.05)) / np.log(1.05**2)
             for f in models]
    print(f"{nu:.2f} | " + ", ".join(f"{v:.3e}" for v in g)
          + " | " + ", ".join(f"{v:.2f}" for v in slope))

# ---------- size of neglected effects ----------
eps = const.hbar**2 / (2 * mass * length**2 * energy)


def levels(v, half_width, n=2400):
    s = np.linspace(-half_width, half_width, n)
    h = s[1] - s[0]
    return eigh_tridiagonal(2 * eps / h**2 + v(s),
                            np.full(n - 1, -eps / h**2), select="i",
                            select_range=(0, 1), eigvals_only=True)


quartic = levels(lambda s: GAMMA_MEAN * s**4 / 24, 0.8)
gap = (quartic[1] - quartic[0]) * energy
print(f"level spacing of pure quartic well: {gap/const.h/1e12:.3f} THz"
      f" = {gap/const.k:.1f} K")

k_b = (4 * GAMMA_MEAN / 3 * const.hbar * omega0 / energy)**(2 / 3)
b_b = np.sqrt(3 * k_b * GAMMA_MEAN)
shift = b_b / GAMMA_MEAN


def equal_wells(s):
    y = s - shift
    return k_b * y**2 / 2 + b_b * y**3 / 6 + GAMMA_MEAN * y**4 / 24


barrier = equal_wells(0.0)
half_quantum = const.hbar * omega0 * np.sqrt(k_b) / 2 / energy
assert abs(barrier / half_quantum - 1) < 1e-9
ground = levels(equal_wells, 0.8)[0]
print(f"highest non-global barrier = half quantum at {nu_of(k_b):.2f} THz, "
      f"barrier {barrier*energy/const.k:.1f} K")
print(f"true ground level / barrier there: {ground/barrier:.2f}")
k_1 = (1 / nu0)**2
y = np.roots([GAMMA_MEAN / 6, S3 / 2, k_1])
y = y[np.argmin(np.abs(y))].real
bar_1 = potential(y, 0.0, k_1, S3, GAMMA_MEAN) * energy
print(f"1 THz minimum with beta={S3:.0f}: barrier {bar_1/const.k:.2f} K, "
      f"half quantum {const.h*0.5e12/const.k:.1f} K")

for t_use in (10.0, 300.0):
    k_t = np.sqrt(GAMMA_MEAN * const.k * t_use / energy / 2)
    print(f"thermal anharmonicity equals stiffness at {t_use:.0f} K: "
          f"{nu_of(k_t):.2f} THz")
quart = GAMMA_MEAN * (const.k * t_use / energy) / (24 * k_t**2)
num = quad(lambda z: z * z * np.exp(-z * z / 2 - quart * z**4), -12, 12)[0]
den = quad(lambda z: np.exp(-z * z / 2 - quart * z**4), -12, 12)[0]
print(f"mean square displacement / harmonic value there, no cubic term: {num/den:.3f}")
assert num / den < 0.9

units_per_volume = RHO / mass
debye = 12 * np.pi * 1e24 / (units_per_volume * SOUND**3) * 1e12
print(f"sound speed {SOUND:.0f} m/s, mass density {RHO:.0f} kg/m3")
print(f"Debye phonons at 1 THz: {debye:.4f} per THz per formula unit")
g_one = 2 * k_1**2 * amp_global(k_1)
print(f"Debye / global soft modes at 1 THz, one potential per unit: "
      f"{debye/g_one:.1f}")
print("OK")
```

Running it gives:

```
sampled potentials: 16000000
kappa bin | all: counted, formula | global: counted, formula
0.00-0.05 | 2351, 2267 | 312, 304
0.05-0.10 | 6802, 6846 | 1419, 1407
0.10-0.20 | 27585, 27666 | 7699, 7872
0.20-0.40 | 112831, 112519 | 43700, 43462
0.40-0.80 | 457986, 457975 | 231257, 231609
sampled exponent of omega, all minima, kappa<0.1: 2.96 +- 0.04
sampled exponent of omega, global minima, kappa<0.1: 3.82 +- 0.12
sampled exponent, symmetric potentials: 0.96 +- 0.02
quenched minima, kappa<0.1: sampled 2277, formula 2274
mass 60 u, length 3 angstrom, energy scale 10 eV
widths of c1, c2, c3: 0.5, 2.0, 8.0; mean c4: 24
frequency at kappa=1: 2.127 THz
A = 0.11277, B = 0.08527 (reduced units)
start temperature 1500 K = 0.01293 energy units
C at this temperature = 0.01419; integral J = 0.7644
C / low-temperature law at T=1e-06: 1.0002
all/global leading laws meet: kappa 1.749, 2.81 THz
quench/global leading laws meet: kappa 0.028, 0.35 THz
nu (THz) | g per potential (1/THz): all, global, quenched | exponents
0.03 | 2.973e-07, 3.170e-09, 3.900e-08 | 3.00, 4.00, 3.04
0.10 | 1.101e-05, 3.912e-07, 1.596e-06 | 3.00, 4.00, 3.14
0.30 | 2.982e-04, 3.162e-05, 5.664e-05 | 3.01, 4.00, 3.38
0.60 | 2.407e-03, 5.022e-04, 6.377e-04 | 3.02, 3.98, 3.60
1.00 | 1.134e-02, 3.798e-03, 4.155e-03 | 3.05, 3.93, 3.72
level spacing of pure quartic well: 0.352 THz = 16.9 K
highest non-global barrier = half quantum at 0.65 THz, barrier 15.5 K
true ground level / barrier there: 0.70
1 THz minimum with beta=8: barrier 14.26 K, half quantum 24.0 K
thermal anharmonicity equals stiffness at 10 K: 0.38 THz
thermal anharmonicity equals stiffness at 300 K: 0.89 THz
mean square displacement / harmonic value there, no cubic term: 0.645
sound speed 4100 m/s, mass density 2200 kg/m3
Debye phonons at 1 THz: 0.0248 per THz per formula unit
Debye / global soft modes at 1 THz, one potential per unit: 6.5
OK
```
